# The Debye-Waller factor in the Debye model, with B for aluminium: test program

```python
"""Debye-Waller B = (6 h^2/M k Theta)(phi(x)/x + 1/4), x = Theta/T.
Tests: (1) oscillator <u^2>, <exp(iQu)> and <a+^k a^k> from diagonalisation and sums;
(2) mode-sum formula on an fcc spring lattice; (3) Debye result from a q-mesh sum and
from quadrature in atomic units against the SI formula; (4) phi by four routes, limits.
Then the worked example for aluminium with chosen parameters."""
import itertools
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad

BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy"][0]
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_A = BOHR / sc.angstrom

# ---- 1. single oscillator (hbar = m = omega = 1) on a sinc grid
dx = 0.1
grid = dx * np.arange(-120, 121)
diff = np.subtract.outer(np.arange(grid.size), np.arange(grid.size))
kinetic = np.where(diff == 0, np.pi**2 / 6,
                   (-1.0)**np.abs(diff) / np.where(diff == 0, 1, diff)**2) / dx**2
energy, states = np.linalg.eigh(kinetic + np.diag(grid**2 / 2))
for kT in (0.05, 0.7, 1.5):
    weight = np.exp(-(energy - energy[0]) / kT)
    density = (states**2) @ weight / weight.sum()
    nbar = 1 / np.expm1(1 / kT)
    assert abs(density @ grid**2 - (nbar + 0.5)) < 1e-8
    for Q in (0.5, 1.0, 2.0):
        assert abs(density @ np.cos(Q * grid) - np.exp(-Q**2 * (nbar + 0.5) / 2)) < 1e-8
    for k in range(1, 5):   # <n|a+^k a^k|n> = n!/(n-k)!
        z = np.exp(-1 / kT)
        total = sum((1 - z) * z**n * math.perm(n, k) for n in range(200))
        assert abs(total / (math.factorial(k) * nbar**k) - 1) < 1e-10

# ---- 2. fcc lattice, nearest-neighbour springs (K = M = hbar = 1, lengths in a/2)
side = 8
sites = [r for r in itertools.product(range(side), repeat=3) if sum(r) % 2 == 0]
index = {r: i for i, r in enumerate(sites)}
bonds = [np.array(d) for d in itertools.product((-1, 0, 1), repeat=3)
         if sum(abs(c) for c in d) == 2]
force = np.zeros((3 * len(sites), 3 * len(sites)))
for r, i in index.items():
    for d in bonds:
        j = index[tuple(int(c) for c in (np.array(r) + d) % side)]
        block = np.outer(d, d) / 2
        force[3*i:3*i+3, 3*j:3*j+3] -= block
        force[3*i:3*i+3, 3*i:3*i+3] += block
w2, vec = np.linalg.eigh(force)
keep = w2 > 1e-9
assert (~keep).sum() == 3            # only rigid translations are soft
def mode_u2(w, kT):
    return 1 / (2 * w * np.tanh(w / (2 * kT)))
kT_lat = 1.3
cov = (vec[:6, keep] * mode_u2(np.sqrt(w2[keep]), kT_lat)) @ vec[:6, keep].T
freqs = []
for n in itertools.product(range(side), repeat=3):   # this cube covers the zone twice
    q = 2 * np.pi * np.array(n) / side
    dyn = sum(np.outer(d, d) / 2 * (1 - np.cos(q @ d)) for d in bonds)
    freqs.extend(np.linalg.eigvalsh(dyn))
freqs = np.array(freqs)
mode_avg = mode_u2(np.sqrt(freqs[freqs > 1e-9]), kT_lat).sum() / freqs.size
assert np.allclose(cov[:3, :3], mode_avg * np.eye(3), atol=1e-10)
assert np.allclose(cov[3:, 3:], mode_avg * np.eye(3), atol=1e-10)
print(f"fcc test (K=M=hbar=1, kT=1.3): real space {cov[0,0]:.8f}, q sum {mode_avg:.8f}")

# ---- the derived formula, in SI, returned in angstrom^2
mass_u, a_lat = 26.9815, 4.05
def phi(x):
    return quad(lambda t: t / np.expm1(t), 0, x, epsabs=0, epsrel=1e-11)[0] / x
def bracket(theta, T):
    return 0.25 if T == 0 else phi(theta / T) / (theta / T) + 0.25
def prefactor(theta):
    return 6 * sc.h**2 / (mass_u * sc.atomic_mass * sc.k * theta) / sc.angstrom**2
def B_formula(theta, T):
    return prefactor(theta) * bracket(theta, T)

# ---- 3. definition side, atomic units
M_au = mass_u * sc.atomic_mass / sc.m_e
def u2_mode_au(w, T):
    return 1 / (2 * M_au * w) if T == 0 else mode_u2(w, sc.k * T / HARTREE) / M_au
def B_quadrature(theta, T):
    wD = sc.k * theta / HARTREE
    u2 = quad(lambda w: 3 * w**2 / wD**3 * u2_mode_au(w, T), 0, wD,
              epsabs=0, epsrel=1e-11)[0]
    return 8 * np.pi**2 * u2 * BOHR_A**2
def B_mesh(theta, T, R):
    g = (np.arange(R) + 0.5)**2      # shifted mesh, one octant of the Debye sphere
    q = np.sqrt(g[:, None, None] + g[None, :, None] + g[None, None, :])
    w = q[q < R] / R * sc.k * theta / HARTREE
    return 8 * np.pi**2 * u2_mode_au(w, T).mean() * BOHR_A**2
for theta in (428.0, 390.0):
    for T in (0, 20, 100, 300, 800):
        assert abs(B_quadrature(theta, T) / B_formula(theta, T) - 1) < 1e-8
mesh0 = B_mesh(428.0, 0, 120)
# at T > 0 the 1/q^2 peak gives a 1/R mesh error, removed by extrapolation;
# the tolerances cover the ragged sphere surface
mesh300 = 2 * B_mesh(428.0, 300, 120) - B_mesh(428.0, 300, 60)
assert abs(mesh0 / B_formula(428.0, 0) - 1) < 1e-3
assert abs(mesh300 / B_formula(428.0, 300) - 1) < 2e-3
print(f"q-mesh B, Theta=428 K: {mesh0:.4f} A^2 (0 K), {mesh300:.4f} A^2 (300 K)")

# ---- 4. phi: dilogarithm, Bernoulli series, symbolic series, limits
for x in (0.3, 1.3, 428 / 300, 3.0):
    closed = (mp.pi**2/6 + x*mp.log(1 - mp.exp(-x)) - mp.polylog(2, mp.exp(-x))) / x
    series = sum(mp.bernoulli(n) * mp.mpf(x)**n / mp.factorial(n + 1) for n in range(60))
    assert abs(phi(x) - float(mp.re(closed))) < 1e-10
    assert abs(phi(x) - float(series)) < 1e-10
t, xs = sp.symbols("t x", positive=True)
poly = sp.series(t / (sp.exp(t) - 1), t, 0, 6).removeO()
expansion = sp.integrate(sp.expand(poly), (t, 0, xs)) / xs**2 + sp.Rational(1, 4)
assert sp.expand(expansion - (1/xs + xs/36 - xs**3/3600)) == 0
assert abs(bracket(428.0, 20) - (0.25 + np.pi**2 / (6 * (428 / 20)**2))) < 1e-9

# ---- worked example
d_nn = a_lat / np.sqrt(2)
print(f"bohr = {BOHR_A:.6f} A, bohr^2 = {BOHR_A**2:.6f} A^2, hartree = {HARTREE_EV:.4f} eV")
print(f"k = {sc.k/HARTREE:.6e} hartree/K")
print(f"input M = {mass_u} u = {M_au:.1f} m_e (1 u = {sc.atomic_mass/sc.m_e:.3f} m_e)")
print(f"input a = {a_lat} A = {a_lat/BOHR_A:.4f} bohr, neighbour distance {d_nn:.4f} A")
print(f"kT(300 K) = {sc.k*300/HARTREE:.5e} hartree = {sc.k*300/sc.e:.5f} eV")
refl = {"111": 3, "444": 48}
s_val = {name: np.sqrt(n) / (2 * a_lat) for name, n in refl.items()}
for name, s in s_val.items():
    print(f"({name}): s = {s:.5f} 1/A, s^2 = {s*s:.5f} 1/A^2, Q = {4*np.pi*s:.4f} 1/A")
for theta in (428.0, 390.0):
    wD = sc.k * theta / HARTREE
    pre_au = 24 * np.pi**2 / (M_au * wD)
    assert abs(pre_au * BOHR_A**2 / prefactor(theta) - 1) < 1e-8
    x = theta / 300
    approx = 1/x + x/36 - x**3/3600
    assert abs(bracket(theta, 300) - approx) < x**5 / 211680   # first omitted term
    print(f"--- input Theta = {theta:.0f} K")
    print(f"k Theta = {wD:.5e} hartree = {wD*HARTREE_EV:.5f} eV; M omega_D = {M_au*wD:.4f} au")
    print(f"6h^2/(M k Theta) = {pre_au:.5f} bohr^2 = {prefactor(theta):.5f} A^2")
    print(f"300 K: x = {x:.5f}, x*phi = {x*phi(x):.5f}, phi = {phi(x):.5f}")
    print(f"300 K: phi/x = {phi(x)/x:.5f}, bracket = {bracket(theta, 300):.5f}")
    print(f"series: 1/x = {1/x:.5f}, x/36 = {x/36:.5f}, x^3/3600 = {x**3/3600:.5f}, sum {approx:.5f}")
    for T in (0, 300):
        B = B_formula(theta, T)
        u2 = B / (8 * np.pi**2)
        print(f"T = {T} K: B = {B/BOHR_A**2:.4f} bohr^2 = {B:.4f} A^2")
        print(f"  <u_x^2> = {u2/BOHR_A**2:.5f} bohr^2 = {u2:.6f} A^2, rms u_x = {np.sqrt(u2):.4f} A")
        print(f"  rms |u| = {np.sqrt(3*u2):.4f} A = {100*np.sqrt(3*u2)/d_nn:.2f} % of neighbour distance")
        for name, s in s_val.items():
            print(f"  ({name}): 2W = {2*B*s*s:.4f}, exp(-2W) = {np.exp(-2*B*s*s):.4f}")
    print(f"classical B(300 K) = {prefactor(theta)/x:.4f} A^2")
    print(f"B(0)/B(300 K) = {B_formula(theta, 0)/B_formula(theta, 300):.4f}")
print(f"Theta 428 -> 390 K: B(0) x {B_formula(390.0,0)/B_formula(428.0,0):.4f}, "
      f"B(300 K) x {B_formula(390.0,300)/B_formula(428.0,300):.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
fcc test (K=M=hbar=1, kT=1.3): real space 0.52691222, q sum 0.52691222
q-mesh B, Theta=428 K: 0.2487 A^2 (0 K), 0.7361 A^2 (300 K)
bohr = 0.529177 A, bohr^2 = 0.280029 A^2, hartree = 27.2114 eV
k = 3.166812e-06 hartree/K
input M = 26.9815 u = 49184.3 m_e (1 u = 1822.888 m_e)
input a = 4.05 A = 7.6534 bohr, neighbour distance 2.8638 A
kT(300 K) = 9.50043e-04 hartree = 0.02585 eV
(111): s = 0.21383 1/A, s^2 = 0.04572 1/A^2, Q = 2.6871 1/A
(444): s = 0.85533 1/A, s^2 = 0.73160 1/A^2, Q = 10.7484 1/A
--- input Theta = 428 K
k Theta = 1.35540e-03 hartree = 0.03688 eV; M omega_D = 66.6641 au
6h^2/(M k Theta) = 3.55319 bohr^2 = 0.99500 A^2
300 K: x = 1.42667, x*phi = 0.99690, phi = 0.69876
300 K: phi/x = 0.48978, bracket = 0.73978
series: 1/x = 0.70093, x/36 = 0.03963, x^3/3600 = 0.00081, sum 0.73976
T = 0 K: B = 0.8883 bohr^2 = 0.2487 A^2
  <u_x^2> = 0.01125 bohr^2 = 0.003150 A^2, rms u_x = 0.0561 A
  rms |u| = 0.0972 A = 3.39 % of neighbour distance
  (111): 2W = 0.0227, exp(-2W) = 0.9775
  (444): 2W = 0.3640, exp(-2W) = 0.6949
T = 300 K: B = 2.6286 bohr^2 = 0.7361 A^2
  <u_x^2> = 0.03329 bohr^2 = 0.009323 A^2, rms u_x = 0.0966 A
  rms |u| = 0.1672 A = 5.84 % of neighbour distance
  (111): 2W = 0.0673, exp(-2W) = 0.9349
  (444): 2W = 1.0770, exp(-2W) = 0.3406
classical B(300 K) = 0.6974 A^2
B(0)/B(300 K) = 0.3379
--- input Theta = 390 K
k Theta = 1.23506e-03 hartree = 0.03361 eV; M omega_D = 60.7453 au
6h^2/(M k Theta) = 3.89940 bohr^2 = 1.09194 A^2
300 K: x = 1.30000, x*phi = 0.93753, phi = 0.72117
300 K: phi/x = 0.55475, bracket = 0.80475
series: 1/x = 0.76923, x/36 = 0.03611, x^3/3600 = 0.00061, sum 0.80473
T = 0 K: B = 0.9749 bohr^2 = 0.2730 A^2
  <u_x^2> = 0.01235 bohr^2 = 0.003457 A^2, rms u_x = 0.0588 A
  rms |u| = 0.1018 A = 3.56 % of neighbour distance
  (111): 2W = 0.0250, exp(-2W) = 0.9753
  (444): 2W = 0.3994, exp(-2W) = 0.6707
T = 300 K: B = 3.1380 bohr^2 = 0.8787 A^2
  <u_x^2> = 0.03974 bohr^2 = 0.011129 A^2, rms u_x = 0.1055 A
  rms |u| = 0.1827 A = 6.38 % of neighbour distance
  (111): 2W = 0.0804, exp(-2W) = 0.9228
  (444): 2W = 1.2858, exp(-2W) = 0.2764
classical B(300 K) = 0.8400 A^2
B(0)/B(300 K) = 0.3107
Theta 428 -> 390 K: B(0) x 1.0974, B(300 K) x 1.1938
ALL CHECKS PASSED
```
